# Two-frequency capacitance correction for leaky oxides and its failure with interface states: a program that tests the result

```python
"""Two-frequency capacitance correction and its failure with interface states.

Result under test: for a capacitor C shunted by a leak G, in series with R,
  C = [w1^2 C1'(1+D1^2) - w2^2 C2'(1+D2^2)] / (w1^2 - w2^2),
where C' and D = G'/(w C') are parallel-mode meter readings at angular
frequencies w1 > w2. With interface states the same expression, Cx, lies
above the frozen-state capacitance Cinf and is not the device capacitance.
Clf is the static capacitance, Cox the oxide, Cd the depletion layer and
Cit the interface-state capacitance. All are per unit area in the example.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

rng = np.random.default_rng(4)


def meter(Z, w):
    """Parallel-mode reading: capacitance and dissipation factor."""
    Y = 1 / Z
    return Y.imag / w, Y.real / Y.imag


def extract(Z1, w1, Z2, w2):
    """Capacitance, leak, and series resistance found at each frequency."""
    C1, D1 = meter(Z1, w1)
    C2, D2 = meter(Z2, w2)
    F1, F2 = w1**2 * C1 * (1 + D1**2), w2**2 * C2 * (1 + D2**2)
    C = (F1 - F2) / (w1**2 - w2**2)
    G = np.sqrt(max(0.0, C * (F2 - w2**2 * C)))
    R1 = D1 / (w1 * C1 * (1 + D1**2)) - G / (G**2 + (w1 * C)**2)
    R2 = D2 / (w2 * C2 * (1 + D2**2)) - G / (G**2 + (w2 * C)**2)
    return C, G, R1, R2


def series(a, b):
    return a * b / (a + b)


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


# Three-element network: all elements must be recovered.
for _ in range(100):
    C, G, R = 10 ** rng.uniform(-1, 1, 3)
    w2 = 10 ** rng.uniform(-1, 1)
    w1 = w2 * rng.uniform(1.5, 10)
    Z1, Z2 = (R + 1 / (G + 1j * w * C) for w in (w1, w2))
    found = extract(Z1, w1, Z2, w2)
    assert all(close(a, b, 1e-6) for a, b in zip(found, (C, G, R, R)))

# Random networks with three relaxing branches: bounds and positive residues.
for trial in range(300):
    Cox, Cd = 10 ** rng.uniform(-0.5, 0.5, 2)
    Ck = 10 ** rng.uniform(-1, 0.5, 3)
    tk = 10 ** rng.uniform(-1.5, 1.5, 3)
    w2 = 10 ** rng.uniform(-1, 1)
    w1 = w2 * rng.uniform(1.5, 10)
    Cinf, Clf = series(Cox, Cd), series(Cox, Cd + Ck.sum())
    for G in (0.0, 10 ** rng.uniform(-1.5, 0.5)):
        Z = []
        for w in (w1, w2):
            branches = np.sum(1 / (tk / Ck + 1 / (1j * w * Ck)))
            Z.append(0.7 + 1 / (G + series(1j*w*Cox, 1j*w*Cd + branches)))
        Cx = extract(Z[0], w1, Z[1], w2)[0]
        Cs1, Cs2 = -1 / (w1 * Z[0].imag), -1 / (w2 * Z[1].imag)
        assert Cinf * (1 - 1e-8) < Cx < Cs1 * (1 + 1e-8)
        assert Cs2 > Cs1 * (1 - 1e-10)
        if G == 0:
            assert Cx < Clf * (1 + 1e-8)
    if trial < 20:
        # Polynomials stand left of scalars so that products stay polynomials.
        factors = [np.poly1d([t, 1.0]) for t in tk]
        P = factors[0] * factors[1] * factors[2]
        Q = P * Cd
        for i in range(3):
            j, m = [n for n in range(3) if n != i]
            Q = Q + factors[j] * factors[m] * Ck[i]
        top = P * Cox + Q
        bottom = top * G + np.poly1d([1.0, 0.0]) * Q * Cox
        poles = bottom.roots
        residues = top(poles) / bottom.deriv()(poles)
        assert np.all(abs(poles.imag) < 1e-6 * abs(poles))
        assert np.all(poles.real < 0) and np.all(residues.real > 0)
        assert close(residues.sum(), 1 / Cinf, 1e-6)

# One relaxation: closed form without leak, low-frequency limit with leak.
Cox, Cd, Cit, tau = 2.0, 0.6, 0.5, 0.8
Cinf, Clf = series(Cox, Cd), series(Cox, Cd + Cit)
tau_stack = tau * (Cox + Cd) / (Cox + Cd + Cit)


def one_level(w, G):
    return 1 / (G + series(1j*w*Cox, 1j*w*(Cd + Cit / (1 + 1j*w*tau))))


w0sq = Clf / (Cinf * tau_stack**2)
for w1, w2 in ((0.5, 0.1), (3.0, 0.7), (20.0, 4.0)):
    Cx = extract(one_level(w1, 0), w1, one_level(w2, 0), w2)[0]
    law = Cinf + (Clf - Cinf) / ((1 + w1**2/w0sq) * (1 + w2**2/w0sq))
    assert close(Cx, law, 1e-9)
G = 0.9
Cx = extract(one_level(2e-3, G), 2e-3, one_level(1e-3, G), 1e-3)[0]
gt = G * tau_stack
law = Clf + (Clf - Cinf) * (2 * gt / Clf + (gt / Clf)**2)
assert close(Cx, law, 1e-4) and Cx > Clf

# State response from the nonlinear rate equation driven by a small signal.
h0, w, drive = 0.3, 2.0, 1e-3
period = 2 * np.pi / w
times = 10 * period + np.arange(64) * period / 64
sol = solve_ivp(
    lambda t, h: np.exp(drive*np.cos(w*t))*(1-h) - (1-h0)/h0*h,
    (0, 11 * period), [h0], t_eval=times, rtol=1e-10, atol=1e-12,
    method="DOP853")
response = 2 * np.mean(sol.y[0] * np.exp(-1j * w * times)) / drive
assert close(response, h0 * (1 - h0) / (1 + 1j * w * h0), 1e-4)

# Energy integral of the state response against the logarithmic form.
for wt in (0.2, 1.0, 7.0):
    def integrand(u):
        h = 1 / (1 + np.exp(u))
        return h * (1 - h) / (1 + 1j * wt * h)
    total = (quad(lambda u: integrand(u).real, -40, 40, limit=200)[0]
             + 1j * quad(lambda u: integrand(u).imag, -40, 40, limit=200)[0])
    assert close(total, np.log(1 + 1j * wt) / (1j * wt), 1e-7)

# Worked example: centimetre-based areas, farads, siemens, ohms, seconds.
q, T = const.e, 300.0
Vt = const.k * T / q
eps0 = const.epsilon_0 / 100
eps_ox, eps_si = 3.9 * eps0, 11.7 * eps0
tox_nm, doping, bend, Dit = 1.6, 5e17, 0.15, 1e12
leak, Rs, area = 0.3, 0.1, 1e-4
sigma, speed = 1e-16, 1e7
Cox = eps_ox / (tox_nm * 1e-7)
v = bend / Vt
Cd = (np.sqrt(q * eps_si * doping / (2 * Vt * (np.exp(-v) + v - 1)))
      * (1 - np.exp(-v)))


def depletion_charge(psi):
    work = quad(lambda p: 1 - np.exp(-p / Vt), 0, psi, epsabs=1e-13)[0]
    return np.sqrt(2 * q * eps_si * doping * work)


step = 1e-4
slope = (depletion_charge(bend+step) - depletion_charge(bend-step)) / (2*step)
assert close(slope, Cd, 1e-5)
Cit = q * Dit
p_surface = doping * np.exp(-v)
tau = 1 / (sigma * speed * p_surface)
Cinf, Clf = series(Cox, Cd), series(Cox, Cd + Cit)


def state_admittance(w, cit=Cit, t=tau):
    return cit * np.log(1 + 1j * w * t) / t


def device(w, cit=Cit, t=tau, g=leak):
    return g + series(1j*w*Cox, 1j*w*Cd + state_admittance(w, cit, t))


def extract_device(f1, f2, admittance=device, inductance=0.0):
    w1, w2 = 2 * np.pi * f1, 2 * np.pi * f2
    Z1, Z2 = (Rs + 1j*w*inductance + 1 / admittance(w) for w in (w1, w2))
    return extract(Z1, w1, Z2, w2)


f1, f2 = 1e6, 1e5
w1, w2 = 2 * np.pi * f1, 2 * np.pi * f2
main = extract_device(f1, f2)
clean = extract_device(f1, f2, lambda w: device(w, cit=0.0))
assert all(close(a, b, 1e-8) for a, b in zip(clean, (Cinf, leak, Rs, Rs)))
frozen = extract_device(f1, f2, lambda w: device(w, t=tau * 1e5))[0]
instant = extract_device(f1, f2, lambda w: device(w, t=tau * 1e-5))[0]
assert close(frozen, Cinf, 2e-3) and close(instant, Clf, 2e-3)
no_leak = extract_device(f1, f2, lambda w: device(w, g=0.0))
assert Cinf < no_leak[0] < Clf and no_leak[1] > 0
Y1, Y2 = device(w1), device(w2)
C1, C2 = Y1.imag / w1, Y2.imag / w2
span = w1**2 - w2**2
dispersion_part = w2**2 * (C1 - C2) / span
loss_part = (Y1.real**2 / C1 - Y2.real**2 / C2) / span
assert close(C1 + dispersion_part + loss_part, main[0], 1e-9)
low_pair = extract_device(2e4, 1e4)[0]
assert low_pair > Clf

u = 1e6  # farads to microfarads
print(f"oxide {tox_nm} nm, doping {doping:.1e} cm^-3, T {T:.0f} K")
print(f"band bending {bend} V, Dit {Dit:.1e} cm^-2 eV^-1")
print(f"capture cross-section {sigma:.1e} cm2, speed {speed:.1e} cm/s")
print(f"leak {leak} S/cm2, series R {Rs} ohm cm2, area {area:.0e} cm2")
print(f"series R of this device {Rs/area:.0f} ohm")
print(f"Cox {Cox*u:.4f}, Cd {Cd*u:.4f}, Cit {Cit*u:.4f} uF/cm2")
print(f"surface holes {p_surface:.3e} cm^-3, tau {tau*1e6:.4f} us")
print(f"frozen Cinf {Cinf*u:.4f}, static Clf {Clf*u:.4f} uF/cm2")
for f, w, Y in ((f1, w1, Y1), (f2, w2, Y2)):
    Cm, Dm = meter(Rs + 1 / Y, w)
    print(f"{f/1e3:.0f} kHz: w tau {w*tau:.4f}, meter C' {Cm*u:.4f} uF/cm2,"
          f" D {Dm:.4f}")
    print(f"  device C {Y.imag/w*u:.4f} uF/cm2, G {Y.real:.4f} S/cm2,"
          f" C'(1+D^2) {Cm*(1+Dm**2)*u:.4f} uF/cm2")
print(f"no states: Cx {clean[0]*u:.4f} uF/cm2, leak {clean[1]:.4f} S/cm2")
print(f"with states: Cx {main[0]*u:.4f} uF/cm2 = {main[0]*area*1e12:.2f} pF")
print(f"  excess over Cinf {100*(main[0]/Cinf-1):.2f} %")
print(f"  dispersion part {dispersion_part*u:.5f} uF/cm2")
print(f"  loss part {loss_part*u:.5f} uF/cm2")
print(f"states, no leak: Cx {no_leak[0]*u:.4f} uF/cm2,"
      f" false leak {no_leak[1]:.4f} S/cm2")
width = eps_si / Cd * 1e7
found_width = eps_si * (1 / main[0] - 1 / Cox) * 1e7
print(f"eps/Cd true {width:.3f} nm, inferred {found_width:.3f} nm")
print("pair kHz: Cx uF/cm2, leak S/cm2, R high, R low ohm cm2")
for a, b in ((1e7, 1e6), (1e6, 3e5), (1e6, 1e5), (3e5, 1e5),
             (1e5, 2e4), (2e4, 1e4)):
    c, g, ra, rb = extract_device(a, b)
    print(f"  {a/1e3:.0f}/{b/1e3:.0f}: {c*u:.4f}, {g:.4f}, {ra:.4f}, {rb:.4f}")
for density in (1e10, 1e11, 1e12):
    c = extract_device(f1, f2, lambda w: device(w, cit=q * density))[0]
    print(f"Dit {density:.0e} cm^-2 eV^-1: excess {100*(c/Cinf-1):.3f} %")

# Estimates of neglected effects: changes of Cx, main pair unless labelled.
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()


def fluctuating(w):
    # Only tau varies here; the accompanying spread of Cd, which shifts
    # both Cx and Cinf more strongly, is left out.
    spread_times = tau * np.exp(2.0 * nodes)
    Yit = np.sum(weights * state_admittance(w, t=spread_times))
    return leak + series(1j*w*Cox, 1j*w*Cd + Yit)


def oxide_driven_leak(w):
    Ysi = 1j*w*Cd + state_admittance(w)
    g_oxide = leak * (Cox + Cd + Cit) / (Cd + Cit)
    return series(1j*w*Cox, Ysi) + g_oxide * Ysi / (Ysi + 1j*w*Cox)


def state_leak(w, fraction):
    """One lumped level; a fraction of the leak enters through the states."""
    g = fraction * leak
    matrix = np.array([[1j*w*(Cox + Cd + Cit), -1j*w*Cit],
                       [-1j*w*Cit, 1j*w*Cit + Cit/tau + g]])
    surface, state = np.linalg.solve(matrix, np.array([1j*w*Cox, g + 0j]))
    return 1j*w*Cox*(1-surface) + g*(1-state) + (1-fraction)*leak


def change(new, old):
    return 100 * (new / old - 1)


print("neglected effects, change of Cx:")
c = extract_device(f1, f2, fluctuating)[0]
print(f"  tau-only bend spread {2*Vt*1e3:.1f} mV: {change(c, main[0]):.2f} %")
c = extract_device(f1, f2, oxide_driven_leak)[0]
print(f"  leak follows oxide voltage: {change(c, main[0]):.2f} %")
base = extract_device(f1, f2, lambda w: state_leak(w, 0.0))[0]
c = extract_device(f1, f2, lambda w: state_leak(w, 0.1))[0]
print(f"  10 % of leak through states, one level: {change(c, base):.2f} %")
lead = 0.5e-6
c = extract_device(f1, f2, inductance=lead * area)[0]
print(f"  lead {lead*1e6:.1f} uH, 1000/100 kHz: {change(c, main[0]):.3f} %")
fast = extract_device(1e7, 1e6)[0]
c = extract_device(1e7, 1e6, inductance=lead * area)[0]
print(f"  lead {lead*1e6:.1f} uH, 10000/1000 kHz: {change(c, fast):.2f} %")
readings = np.array([*meter(Rs + 1 / Y1, w1), *meter(Rs + 1 / Y2, w2)])


def from_readings(r):
    return (w1**2*r[0]*(1+r[1]**2) - w2**2*r[2]*(1+r[3]**2)) / span


worst = 0.0
for i in range(4):
    shifted = readings.copy()
    shifted[i] += 1e-3 * readings[i] if i % 2 == 0 else 1e-3
    worst += abs(from_readings(shifted) - main[0])
print(f"  meter 0.1 % in C', 0.001 in D, worst: {100*worst/main[0]:.2f} %")
ni, Nv = 1e10, 3e19
print(f"surface n/p, equilibrium {(ni/p_surface)**2:.1e} (ni {ni:.0e} cm^-3)")
print(f"doping/valence-band density {doping/Nv:.3f} (Nv {Nv:.0e} cm^-3)")
print(f"oxide field from depletion charge"
      f" {depletion_charge(bend)/eps_ox/1e6:.3f} MV/cm")
print("no test failed")
```

Output:

```
oxide 1.6 nm, doping 5.0e+17 cm^-3, T 300 K
band bending 0.15 V, Dit 1.0e+12 cm^-2 eV^-1
capture cross-section 1.0e-16 cm2, speed 1.0e+07 cm/s
leak 0.3 S/cm2, series R 0.1 ohm cm2, area 1e-04 cm2
series R of this device 1000 ohm
Cox 2.1582, Cd 0.5762, Cit 0.1602 uF/cm2
surface holes 1.510e+15 cm^-3, tau 0.6621 us
frozen Cinf 0.4548, static Clf 0.5491 uF/cm2
1000 kHz: w tau 4.1601, meter C' 0.4063 uF/cm2, D 0.4815
  device C 0.4869 uF/cm2, G 0.5110 S/cm2, C'(1+D^2) 0.5005 uF/cm2
100 kHz: w tau 0.4160, meter C' 0.5117 uF/cm2, D 0.9708
  device C 0.5446 uF/cm2, G 0.3108 S/cm2, C'(1+D^2) 0.9939 uF/cm2
no states: Cx 0.4548 uF/cm2, leak 0.3000 S/cm2
with states: Cx 0.4955 uF/cm2 = 49.55 pF
  excess over Cinf 8.95 %
  dispersion part -0.00058 uF/cm2
  loss part 0.00919 uF/cm2
states, no leak: Cx 0.4886 uF/cm2, false leak 0.1044 S/cm2
eps/Cd true 17.979 nm, inferred 16.107 nm
pair kHz: Cx uF/cm2, leak S/cm2, R high, R low ohm cm2
  10000/1000: 0.4585, 0.8715, 0.1000, 0.0569
  1000/300: 0.4910, 0.4275, 0.1091, 0.0178
  1000/100: 0.4955, 0.3122, 0.1212, -0.0515
  300/100: 0.5461, 0.3107, 0.1603, 0.1044
  100/20: 0.5784, 0.3080, 0.1974, 0.1862
  20/10: 0.5847, 0.3096, 0.2036, 0.2032
Dit 1e+10 cm^-2 eV^-1: excess 0.086 %
Dit 1e+11 cm^-2 eV^-1: excess 0.864 %
Dit 1e+12 cm^-2 eV^-1: excess 8.952 %
neglected effects, change of Cx:
  tau-only bend spread 51.7 mV: 1.11 %
  leak follows oxide voltage: -0.92 %
  10 % of leak through states, one level: -0.32 %
  lead 0.5 uH, 1000/100 kHz: 0.101 %
  lead 0.5 uH, 10000/1000 kHz: 10.07 %
  meter 0.1 % in C', 0.001 in D, worst: 0.19 %
surface n/p, equilibrium 4.4e-11 (ni 1e+10 cm^-3)
doping/valence-band density 0.017 (Nv 3e+19 cm^-3)
oxide field from depletion charge 0.416 MV/cm
no test failed
```
